# Why mixing two Wannier Hamiltonians requires aligned orbital gauges: test program

```python
# Result under test: mixing two Wannier Hamiltonians, (1-x) h_A + x h_B, depends on
# the RELATIVE gauge (sign, order, home cell) of their orbitals. A mismatch can
# close a gap falsely or hide a true closing; alignment by orbital overlaps cures it.
# t, tp: hoppings inside / between cells; D: site energies +D, -D;
# f(k) = t + tp exp(-ik): off-diagonal element; x: fraction of crystal B.
# Continuum crystal: two equal Gaussian wells per cell; energies in eV, lengths in angstrom.
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(4)

# ---------- two-band gap law on random Hermitian matrices ----------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def level_gap(h):
    e = np.linalg.eigvalsh(h)
    return e[..., 1] - e[..., 0]


for _ in range(20):
    da, db, x = rng.normal(size=3), rng.normal(size=3), rng.random()
    ha, hb = np.tensordot(da, pauli, 1), np.tensordot(db, pauli, 1)
    law = ((1-x)*level_gap(ha)**2 + x*level_gap(hb)**2
           - 4*x*(1-x)*np.sum((da-db)**2))
    assert abs(level_gap((1-x)*ha + x*hb)**2 - law) < 1e-10

# ---------- chain on a finite ring, relabelled in real space ----------
L = 24
kr = 2*np.pi*np.arange(L)/L


def ring(t, tp, D):
    H = np.zeros((2*L, 2*L))
    for i in range(0, 2*L, 2):
        j = (i+2) % (2*L)
        H[i, i], H[i+1, i+1] = D, -D
        H[i, i+1] = H[i+1, i] = t
        H[i+1, j] = H[j, i+1] = tp
    return H


shift = np.zeros((2*L, 2*L))
for R in range(L):
    shift[2*R, 2*R] = 1
    shift[2*((R-1) % L)+1, 2*R+1] = 1
relabel = {"sign": np.diag(np.tile([1., -1.], L)),
           "order": np.kron(np.eye(L), np.array([[0., 1.], [1., 0.]])),
           "cell": shift}


def mixed_levels(HA, HB, P, x):
    return np.linalg.eigvalsh((1-x)*HA + x*P.T @ HB @ P)


def half_filling_gap(e):
    return abs(e[L] - e[L-1])


def predicted_levels(kind, t, tp, D, x):
    f = t + tp*np.exp(-1j*kr)
    if kind == "sign":
        e2 = D**2 + (1-2*x)**2*abs(f)**2
    elif kind == "order":
        e2 = f.real**2 + (1-2*x)**2*(f.imag**2 + D**2)
    else:
        e2 = D**2 + abs(f)**2*(1 - 4*x*(1-x)*np.sin(kr/2)**2)
    e = np.sqrt(np.maximum(e2, 0))
    return np.sort(np.concatenate([-e, e]))


print("CHAIN MIXED WITH ITSELF, x = 0.5, ring of", L, "cells")
for t, tp, D in [(1.0, 0.5, 0.5), (1.0, 0.5, 0.0), (0.5, 1.0, 0.5)]:
    H = ring(t, tp, D)
    print(f"t={t} tp={tp} D={D} eV: true gap "
          f"{half_filling_gap(np.linalg.eigvalsh(H)):.4f} eV")
    for kind, P in relabel.items():
        assert np.allclose(np.linalg.eigvalsh(P.T @ H @ P), np.linalg.eigvalsh(H))
        for x in (0.3, 0.5):
            e = mixed_levels(H, H, P, x)
            # square roots of rounding errors near zero limit the accuracy
            assert np.allclose(e, predicted_levels(kind, t, tp, D, x), atol=1e-6)
        print(f"  {kind} mismatch: gap {half_filling_gap(e):.4f} eV, "
              f"upper-band width {e[-1]-e[L]:.4f} eV")

# ---------- a true closing hidden by a wrong home cell ----------
HA, HB = ring(1.0, 0.5, 0.0), ring(0.5, 1.0, 0.0)
xs = np.linspace(0, 1, 21)
aligned_min = min(half_filling_gap(mixed_levels(HA, HB, np.eye(2*L), x)) for x in xs)
hidden_min = min(half_filling_gap(mixed_levels(HA, HB, shift, x)) for x in xs)
assert aligned_min < 1e-10 and hidden_min > 2*(1.0-0.5) - 1e-10
print("HIDDEN CLOSING: A has t=1, tp=0.5 eV; B has t=0.5, tp=1 eV; D=0")
print(f"smallest gap over x: aligned {aligned_min:.4f} eV, "
      f"cell mismatch {hidden_min:.4f} eV")

# ---------- continuum crystal in plane waves ----------
kinetic = sc.hbar**2/(2*sc.m_e)/sc.e*1e20      # hbar^2/2m in eV angstrom^2
a, d, width = 4.0, 1.6, 0.4                    # period, well distance, well width
depth_A, depth_B = 40.0, 50.0
N = 60
k = 2*np.pi/a*(np.arange(N) - N//2)/N
i_edge, i_zero = 0, N//2
G = 2*np.pi/a*np.arange(-14, 15)
dG = G[:, None] - G[None, :]
well_shape = (-width*np.sqrt(2*np.pi)/a*np.exp(-(dG*width)**2/2)
              * 2*np.cos(dG*d/2))


def crystal(depth):
    """Three lowest bands, Wannier-gauge Bloch frames and 2x2 Hamiltonians."""
    E, W, h = [], [], []
    for kk in k:
        q = kk + G
        e, c = np.linalg.eigh(np.diag(kinetic*q**2) + depth*well_shape)
        trial = np.array([np.exp(-(q*width)**2/2 - 1j*q*s) for s in (-d/2, d/2)]).T
        u, _, vh = np.linalg.svd(c[:, :2].T @ trial)
        g = u @ vh
        E.append(e[:3])
        W.append(c[:, :2] @ g)
        h.append(g.conj().T @ np.diag(e[:2]) @ g)
    return np.array(E), np.array(W), np.array(h)


def dagger(m):
    return np.conj(np.swapaxes(m, -1, -2))


def align(W_ref, W, h):
    u, s, vh = np.linalg.svd(dagger(W_ref) @ W)
    Q = dagger(vh) @ dagger(u)
    return dagger(Q) @ h @ Q, s.min()


def hopping(h, R):
    value = np.mean(h[:, 0, 1]*np.exp(-1j*k*a*R))
    assert abs(value.imag) < 1e-6
    return value.real


def winding(h):
    f = h[:, 0, 1]
    return int(round(np.sum(np.angle(np.roll(f, -1)/f))/(2*np.pi)))


EA, WA, hA = crystal(depth_A)
EB, WB, hB = crystal(depth_B)
isolation = min((E[:, 2]-E[:, 1]).min() for E in (EA, EB))
assert isolation > 1.0
for h in (hA, hB):                             # symmetry forces equal site energies
    assert np.max(abs(h[:, 0, 0]-h[:, 1, 1])) < 1e-6

flip = np.diag([1.0, -1.0])
W_flip, h_flip = WB @ flip, flip @ hB @ flip
h_aligned, smallest_s = align(WA, W_flip, h_flip)
assert smallest_s > 0.5
# the aligned result must not depend on the gauge in which B was supplied
z = rng.normal(size=(N, 2, 2)) + 1j*rng.normal(size=(N, 2, 2))
scramble = np.linalg.qr(z)[0]
h_again, _ = align(WA, WB @ scramble, dagger(scramble) @ hB @ scramble)
assert np.allclose(h_again, h_aligned, atol=1e-9)

print("CONTINUUM CRYSTAL")
print(f"hbar^2/2m = {kinetic:.4f} eV A^2; period {a} A, well distance {d} A")
print(f"well width {width} A; depths A {depth_A}, B {depth_B} eV; {N} k points")
print(f"smallest gap to third band {isolation:.3f} eV")
for name, h in (("A", hA), ("B aligned", h_aligned), ("B flipped", h_flip),
                ("half mix aligned", (hA+h_aligned)/2),
                ("half mix flipped", (hA+h_flip)/2)):
    print(f"{name}: hopping short bond {hopping(h, 0):.4f}, "
          f"long bond {hopping(h, -1):.4f} eV")
S = np.mean(dagger(WA) @ W_flip, axis=0).real
swap_flip = np.array([[0., -1.], [1., 0.]])
S2 = np.mean(dagger(WA) @ (WB @ swap_flip), axis=0).real
assert S[0, 0] > 0.9 and S[1, 1] < -0.9 and S2[1, 0] > 0.9 and S2[0, 1] < -0.9
print(f"overlaps A-B, sign flip: S11 {S[0,0]:.4f}, S22 {S[1,1]:.4f}")
print(f"overlaps A-B, swap and sign: S12 {S2[0,1]:.4f}, S21 {S2[1,0]:.4f}")
print(f"smallest singular value of overlap matrix {smallest_s:.5f}")

print("smallest direct gap in eV: x, averaged potential, aligned, flipped")
for x in (0.0, 0.25, 0.5, 0.75, 1.0):
    E = crystal((1-x)*depth_A + x*depth_B)[0]
    g_direct = (E[:, 1]-E[:, 0]).min()
    g_al = level_gap((1-x)*hA + x*h_aligned).min()
    g_fl = level_gap((1-x)*hA + x*h_flip).min()
    assert abs(g_al-g_direct) < 0.1*g_direct
    print(f"  {x:.2f}  {g_direct:.4f}  {g_al:.4f}  {g_fl:.4f}")


def band_errors(depth_second):
    """Largest band error at x = 0.5 for aligned and sign-flipped mixtures."""
    _, W2, h2 = crystal(depth_second)
    E = crystal((depth_A+depth_second)/2)[0][:, :2]
    good = np.linalg.eigvalsh((hA + align(WA, W2, h2)[0])/2)
    bad = np.linalg.eigvalsh((hA + flip @ h2 @ flip)/2)
    return np.max(abs(good-E)), np.max(abs(bad-E))


print("largest band error at x=0.5 in eV: depth difference, aligned, flipped")
errors = {}
for delta in (10.0, 4.0, 2.0, 0.0):
    errors[delta] = band_errors(depth_A+delta)
    print(f"  {delta:4.1f} eV  {errors[delta][0]:.5f}  {errors[delta][1]:.4f}")
ratio = errors[4.0][0]/errors[2.0][0]
assert 3.5 < ratio < 4.5                       # second order in the difference
assert errors[10.0][0] < 0.1*errors[10.0][1]
assert errors[0.0][0] < 1e-9
assert abs(errors[0.0][1] - level_gap(hA).max()/2) < 1e-6
print(f"aligned error ratio for 4 and 2 eV: {ratio:.3f}")

# ---------- false closings and false winding ----------
closings = []
for name, i in (("k=0", i_zero), ("k=pi/a", i_edge)):
    fA, fB = hA[i, 0, 1].real, h_aligned[i, 0, 1].real
    assert fA*fB > 0
    x_formula = abs(fA)/(abs(fA)+abs(fB))
    found = minimize_scalar(lambda x: level_gap((1-x)*hA[i] + x*h_flip[i]),
                            bounds=(0, 1), method="bounded",
                            options={"xatol": 1e-9})
    # B's frame and its aligned frame differ slightly, so use B's own gap as well
    x_gap = level_gap(hA[i])/(level_gap(hA[i])+level_gap(hB[i]))
    assert abs(found.x-x_formula) < 1e-4 and abs(found.x-x_gap) < 1e-4
    assert found.fun < 1e-3
    E = crystal((1-found.x)*depth_A + found.x*depth_B)[0]
    closings.append(found.x)
    print(f"false closing at {name}: x* = {found.x:.4f}; "
          f"averaged-potential gap there {E[i,1]-E[i,0]:.4f} eV")
x_mid = np.mean(closings)
w_good = winding((1-x_mid)*hA + x_mid*h_aligned)
w_bad = winding((1-x_mid)*hA + x_mid*h_flip)
assert w_good == 0 and w_bad % 2 == 1
print(f"winding of f at x={x_mid:.4f}: aligned {w_good}, flipped {w_bad}")
print("all good")
```

It prints:

```
CHAIN MIXED WITH ITSELF, x = 0.5, ring of 24 cells
t=1.0 tp=0.5 D=0.5 eV: true gap 1.4142 eV
  sign mismatch: gap 1.0000 eV, upper-band width 0.0000 eV
  order mismatch: gap 1.0000 eV, upper-band width 1.0000 eV
  cell mismatch: gap 1.0000 eV, upper-band width 1.0811 eV
t=1.0 tp=0.5 D=0.0 eV: true gap 1.0000 eV
  sign mismatch: gap 0.0000 eV, upper-band width 0.0000 eV
  order mismatch: gap 1.0000 eV, upper-band width 1.0000 eV
  cell mismatch: gap 0.0000 eV, upper-band width 1.5000 eV
t=0.5 tp=1.0 D=0.5 eV: true gap 1.4142 eV
  sign mismatch: gap 1.0000 eV, upper-band width 0.0000 eV
  order mismatch: gap 0.0000 eV, upper-band width 1.5000 eV
  cell mismatch: gap 1.0000 eV, upper-band width 1.0811 eV
HIDDEN CLOSING: A has t=1, tp=0.5 eV; B has t=0.5, tp=1 eV; D=0
smallest gap over x: aligned 0.0000 eV, cell mismatch 1.0000 eV
CONTINUUM CRYSTAL
hbar^2/2m = 3.8100 eV A^2; period 4.0 A, well distance 1.6 A
well width 0.4 A; depths A 40.0, B 50.0 eV; 60 k points
smallest gap to third band 17.763 eV
A: hopping short bond -2.1435, long bond -0.3041 eV
B aligned: hopping short bond -1.9200, long bond -0.1965 eV
B flipped: hopping short bond 1.9200, long bond 0.1969 eV
half mix aligned: hopping short bond -2.0318, long bond -0.2503 eV
half mix flipped: hopping short bond -0.1118, long bond -0.0536 eV
overlaps A-B, sign flip: S11 0.9986, S22 -0.9986
overlaps A-B, swap and sign: S12 -0.9986, S21 0.9986
smallest singular value of overlap matrix 0.99746
smallest direct gap in eV: x, averaged potential, aligned, flipped
  0.00  3.6556  3.6556  3.6556
  0.25  3.6134  3.6003  1.8831
  0.50  3.5612  3.5450  0.1107
  0.75  3.5009  3.4897  1.6618
  1.00  3.4343  3.4343  3.4343
largest band error at x=0.5 in eV: depth difference, aligned, flipped
  10.0 eV  0.04078  2.1423
   4.0 eV  0.00742  2.3260
   2.0 eV  0.00194  2.3942
   0.0 eV  0.00000  2.4660
aligned error ratio for 4 and 2 eV: 3.825
false closing at k=0: x* = 0.5372; averaged-potential gap there 4.5522 eV
false closing at k=pi/a: x* = 0.5156; averaged-potential gap there 3.5576 eV
winding of f at x=0.5264: aligned 0, flipped -1
all good
```
